\section*{Reversibility, stability and energy drift of Kolafa's ASPC predictor-corrector, part 1}

(Sections cited here and not found follow in the second part.)

\section{The two-point case}

In first-principles molecular dynamics the force on the nuclei depends on an electronic variable $\mu$, for instance a density matrix, which at time $t$ should be the fixed point $\mu^*_t$ of a self-consistent-field (SCF) map $M$. Kolafa's always stable predictor-corrector (ASPC) scheme applies $M$ only once per step, to an extrapolated guess $\mu^p$, and mixes the result with the guess:
\begin{equation}
\mu^p_t=\sum_{j=1}^{n}B_j\,\mu_{t-j},\qquad \mu_t=\omega M(\mu^p_t)+(1-\omega)\mu^p_t .
\label{scheme}
\end{equation}
The index $t$ counts steps of length $h$, and $n=K+2$ with $K\ge0$. Near the fixed point one eigenmode of the Jacobian of $M$, with eigenvalue $\lambda$, obeys $M(\mu)=\mu^*+\lambda(\mu-\mu^*)$; plain iteration converges if $|\lambda|<1$. Inserting this and collecting $\mu^*$ and $\mu^p$ gives
\begin{equation}
\mu_t=(1-\xi)\mu^*_t+\xi\mu^p_t,\qquad \xi=1-\omega(1-\lambda).
\label{linear}
\end{equation}
For real $\lambda\in(-1,1)$ and $0<\omega\le1$, $\xi$ fills the open interval $(1-2\omega,1)$.

Take $K=0$. On a smooth path
\begin{equation}
B_1\mu^*(t-h)+B_2\mu^*(t-2h)=(B_1+B_2)\mu^*-h(B_1+2B_2)\dot\mu^*+\dots
\end{equation}
A constant must be reproduced, so $B_1+B_2=1$. The term in $\dot\mu^*$ changes sign when the path is run backwards: it is a lag or a lead, and it lets the force do net work over a cycle, damping or driving the motion according to the signs of the coupling, of $\xi$ and of $B_1+2B_2$. Removing it requires $B_1+2B_2=0$, so $B_1=2$, $B_2=-1$. The $h^2$ error, $\tfrac12h^2(2-4)\ddot\mu^*$, is the same forwards and backwards. The first error that is not is $-\tfrac16h^3(2-8)\mu^{*\prime\prime\prime}=h^3\mu^{*\prime\prime\prime}$.

A disturbance $\eta_t=z^t$ of \eqref{linear} obeys $\eta_t=\xi(2\eta_{t-1}-\eta_{t-2})$, so $z^2-2\xi z+\xi=0$ and $z=\xi\pm\sqrt{\xi^2-\xi}$. For $0<\xi<1$ the roots are a conjugate pair with product $\xi$, so $|z|=\sqrt\xi<1$. For $\xi<0$ they are real. The positive one is below $1$ because $\xi^2-\xi<(1-\xi)^2$ reduces to $\xi<1$. The negative one exceeds $-1$ if $\sqrt{\xi^2-\xi}<1+\xi$, which on squaring is $\xi>-1/3$. Every $\lambda>-1$ is therefore safe exactly when $1-2\omega\ge-1/3$, or $\omega\le2/3$.

For general $K$, with $N=\binom{2n-2}{n-1}$, the statement is
\begin{equation}
B_j=\frac{(-1)^{j+1}j}{N}\binom{2n}{n-j},\qquad \omega=\frac{K+2}{2K+3},
\label{result}
\end{equation}
where the $B_j$ push the time-odd error to $h^{2K+3}$, and $\omega$ is the largest mixing stable for all real $\lambda\in(-1,1)$ at a frozen Jacobian. In terms of $n$ it reads $\omega=n/(2n-1)$.

\section{First derivation: moments in the time domain}

\subsection{The coefficients}
With $S_m=\sum_jB_jj^m$, Taylor's theorem gives the error of the predictor on the exact path,
\begin{equation}
\delta=\sum_jB_j\mu^*(t-jh)-\mu^*(t)=(S_0-1)\mu^*+\sum_{m\ge1}\frac{(-h)^mS_m}{m!}\mu^{*(m)} .
\label{taylor}
\end{equation}
Under $t\to-t$ the $m$th derivative takes the sign $(-1)^m$, so only odd $m$ distinguish the direction of time. The $n$ coefficients can meet $S_0=1$ and $n-1=K+1$ further conditions, all spent on odd moments: $S_1=S_3=\dots=S_{2K+1}=0$.

Set $y_j=jB_j$ and $x_j=j^2$. The odd conditions read $\sum_jy_jx_j^m=0$ for $m=0,\dots,n-2$. These $n-1$ rows of a Vandermonde matrix with distinct nodes are independent, so the solutions form a line. Lagrange interpolation gives it. A polynomial $f$ of degree at most $n-1$ equals its interpolant, and comparing the coefficients of $x^{n-1}$ shows that $\sum_jf(x_j)/\Pi_j$, with $\Pi_j=\prod_{i\ne j}(x_j-x_i)$, is $0$ for $f=x^m$, $m\le n-2$, and $1$ for $f=x^{n-1}$. Hence $y_j=\gamma/\Pi_j$ and $S_{2n-1}=\gamma$. The product splits as $j^2-i^2=(j-i)(j+i)$:
\begin{equation}
\prod_{i\ne j}(j-i)=(-1)^{n-j}(j-1)!\,(n-j)!,\qquad \prod_{i\ne j}(j+i)=\frac{(n+j)!}{j!\,2j}.
\end{equation}
Therefore $\Pi_j=(-1)^{n-j}(n-j)!\,(n+j)!/(2j^2)$, and dividing $y_j$ by $j$,
\begin{equation}
B_j=\frac{2\gamma(-1)^{n+1}}{(2n)!}\,(-1)^{j+1}j\binom{2n}{n-j}.
\label{shape}
\end{equation}

The normalisation needs $N_n=\sum_{j=1}^n(-1)^{j+1}j\binom{2n}{n-j}$. Define $a_j=\binom{2n-1}{n-j}$. The factorials give $a_j=\frac{n+j}{2n}\binom{2n}{n-j}$ and $a_{j+1}=\frac{n-j}{2n}\binom{2n}{n-j}$, so
\begin{equation}
j\binom{2n}{n-j}=n\,(a_j-a_{j+1}).
\label{tele}
\end{equation}
Pascal's rule is $a_j=b_j+b_{j+1}$ with $b_j=\binom{2n-2}{n-j}$, which vanishes for $j>n$. The alternating sums telescope: $\sum_j(-1)^{j+1}a_j=b_1$ and $\sum_j(-1)^{j+1}a_{j+1}=b_2$. Since $b_1=N$ and $b_2=N(n-1)/n$, $N_n=n(b_1-b_2)=N$. Then $S_0=1$ fixes the prefactor in \eqref{shape} as $1/N$, which is the first half of \eqref{result}, and $\gamma=(-1)^{n+1}(2n)!/(2N)$ gives
\begin{equation}
S_{2K+3}=(-1)^{K+1}(2K+3)!\,\frac nN,\qquad
\delta_{\rm odd}=(-1)^K\frac nN\,h^{2K+3}\mu^{*(2K+3)}+\dots
\label{dodd}
\end{equation}
The sign of $\delta_{\rm odd}$ is $(-1)^{2K+3}(-1)^{K+1}$. For $K=0,1,2$ the moments are $-6$, $60$, $-1008$.

The even error is not removed. From $(n^2-j^2)\binom{2n}{n-j}=\frac{(2n)!}{(n-j-1)!\,(n+j-1)!}=2n(2n-1)\binom{2n-2}{n-1-j}$, multiplied by $(-1)^{j+1}j$ and summed, $n^2N-NS_2=2n(2n-1)N_{n-1}$. The ratio $N_n/N_{n-1}$ is $(2n-2)(2n-3)/(n-1)^2=2(2n-3)/(n-1)$ (for $n=2$, $N_1=1$ directly), so
\begin{equation}
S_2=n^2-\frac{n(n-1)(2n-1)}{2n-3}=-\frac{n}{2n-3}=-\frac{K+2}{2K+1}.
\label{S2}
\end{equation}
The predictor is accurate only to $O(h^2)$ for every $K$; what is high is its order of reversibility.

\subsection{The mixing parameter}
A disturbance obeys $\eta_t=\xi\sum_jB_j\eta_{t-j}$. Summing \eqref{tele} without signs telescopes to $na_1$, and $a_1=\binom{2n-1}{n-1}=N(2n-1)/n$, so $\sum_j|B_j|=2n-1=2K+3$. Two facts follow. First, $|\eta_t|\le|\xi|(2K+3)\max_j|\eta_{t-j}|$, so disturbances decay whenever $|\xi|<1/(2K+3)$, even if $\xi$ is complex or changes from step to step within a smaller fixed bound. Second, the signs of the $B_j$ alternate, so the alternating sequence saturates this bound. For $\eta_t=z^t$ the condition is $\phi(z)=1-\xi\sum_jB_jz^{-j}=0$, and $\phi(-1)=1+\xi(2K+3)$. If $\xi<-1/(2K+3)$ then $\phi(-1)<0$, while $\phi\to1$ as $z\to-\infty$, so a real root lies below $-1$ and the error grows with alternating sign. All $\lambda>-1$ avoid this if and only if
\begin{equation}
1-2\omega\ge-\frac1{2K+3},\qquad\text{that is}\qquad \omega\le\frac{K+2}{2K+3}.
\label{bound}
\end{equation}
Equality is allowed because $\xi>1-2\omega$ strictly. This route proves that no larger $\omega$ can work and that negative $\xi$ are then safe. It says nothing about $1/(2K+3)\le\xi<1$.

\section{Second derivation: the frequency response}

\subsection{The coefficients}
Drive \eqref{linear} with $\mu^*_t=e^{i\theta t}$, $\theta=\Omega h$, and look for $\mu_t=T\mu^*_t$. Then $T=(1-\xi)+\xi PT$, so
\begin{equation}
T=\frac{1-\xi}{1-\xi P},\quad P=\sum_jB_je^{-ij\theta},\quad
{\rm Im}\,T=-\frac{\xi(1-\xi)\,\sigma}{|1-\xi P|^2},\quad \sigma=\sum_jB_j\sin j\theta .
\label{T}
\end{equation}
The last form follows on multiplying by $1-\xi\bar P$ with $\xi$ real and ${\rm Im}\,P=-\sigma$. Reversal sends $\theta\to-\theta$ and $T\to\bar T$, so ${\rm Im}\,T$, the out-of-phase part of the response (the phase lag when $\theta$ is small and $T\approx1$), is the whole violation. It carries $\sigma$ as a factor for every $\theta$, so for $\xi\ne0,1$ it vanishes exactly where $\sigma$ does; the remaining factor depends on $\theta$ through $|1-\xi P|^2$.

The task is to make $\sigma$ vanish as fast as possible at $\theta=0$. By $\sin(j+1)\theta=2\cos\theta\sin j\theta-\sin(j-1)\theta$, the ratio $\sin j\theta/\sin\theta$ is a polynomial of exact degree $j-1$ in $\cos\theta$. Thus $\sigma=\sin\theta\,Q(u)$ with $u=2-2\cos\theta\approx\theta^2$, and every polynomial $Q$ of degree at most $n-1$ corresponds to one set of $B_j$. $Q=0$ would force all $B_j=0$, so the highest possible zero is $Q=au^{n-1}$. To read off the $B_j$, write $u=-(e^{i\theta/2}-e^{-i\theta/2})^2$ and use the binomial theorem,
\begin{equation}
u^n=\binom{2n}{n}+2\sum_{j=1}^n(-1)^j\binom{2n}{n-j}\cos j\theta .
\label{binom}
\end{equation}
Differentiating, with $du/d\theta=2\sin\theta$, and dividing by $2$ gives $n\sin\theta\,u^{n-1}=\sum_j(-1)^{j+1}j\binom{2n}{n-j}\sin j\theta$, so $B_j=(a/n)(-1)^{j+1}j\binom{2n}{n-j}$.

The constant $a$ follows from an integral. Since $[\sin(j+1)\theta-\sin j\theta]\cot\frac\theta2=2\cos(j+\tfrac12)\theta\cos\frac\theta2=\cos(j+1)\theta+\cos j\theta$, summing from $j=0$ shows that $\sin j\theta\cot\frac\theta2$ is $1$ plus cosines, whose mean $\langle\cdot\rangle$ over $[0,\pi]$ vanishes. Hence $\sum_jB_j=\langle\sigma\cot\frac\theta2\rangle$. Now $\sin\theta\cot\frac\theta2=1+\cos\theta=2-u/2$, and \eqref{binom} gives $\langle u^{n-1}\rangle=N$ and $\langle u^n\rangle=\binom{2n}{n}=2N(2n-1)/n$. So
\begin{equation}
1=a\Big[2N-N\frac{2n-1}{n}\Big]=\frac{aN}{n},\qquad
\sigma=\frac nN\sin\theta\,(2-2\cos\theta)^{K+1}\approx\frac nN\theta^{2K+3}.
\label{sigma}
\end{equation}
This reproduces the $B_j$ of \eqref{result}. It agrees with \eqref{dodd}: on $e^{i\Omega t}$ that term is $(-1)^K(n/N)(i\theta)^{2K+3}=-i(n/N)\theta^{2K+3}$, because $i^{2K+3}=-i(-1)^K$.

\subsection{The mixing parameter}
The roots of $z^n-\xi\sum_jB_jz^{n-j}$ move continuously with $\xi$ and all equal zero at $\xi=0$. They can leave the unit disc only through a point $z=e^{i\theta}$ with $\xi P(\theta)=1$. For real $\xi$ this needs $\sigma(\theta)=0$, and \eqref{sigma} vanishes only at $\theta=0$ and $\pi$. At $\theta=0$, $P=1$ and $\xi=1$. For $\theta=\pi$, substituting $\theta\to\pi-\theta$ in the mean above gives $\langle\sin j\theta\tan\frac\theta2\rangle=(-1)^{j+1}$, and $\sin\theta\tan\frac\theta2=1-\cos\theta=u/2$, so
\begin{equation}
-P(\pi)=\langle\sigma\tan\tfrac\theta2\rangle=\frac n{2N}\langle u^n\rangle=2n-1 .
\end{equation}
No root touches the circle for $-1/(2K+3)<\xi<1$, so all stay inside on this whole interval; at its lower end a root sits at $-1$. Requiring $(1-2\omega,1)$ to lie in the interval gives \eqref{bound} again, now with stability proved for all $\lambda\in(-1,1)$. The same property, a zero of maximal order that leaves $\sigma$ no zero in $0<\theta<\pi$, produces both reversibility and stability. The upper limit of \eqref{bound} is adopted because $\xi$ falls as $\omega$ rises, which keeps modes with $\lambda$ near $1$ as far as allowed from $\xi=1$. The price is that modes with $\lambda$ near $-1$ lie close to the lower end of the interval, where a root is at $-1$, and their disturbances decay slowly. The program locates the critical $\omega$ from numerical roots and finds $0.666667$, $0.600000$, $0.571429$, $0.555556$, $0.545455$ for $K=0,\dots,4$.

\subsection{Small $\theta$, and where the result fails}
Expanding, $P=1+\tfrac12|S_2|\theta^2+O(\theta^4)-i\sigma$, and \eqref{T} becomes
\begin{equation}
{\rm Re}\,T-1\approx\frac{\xi}{1-\xi}\frac{K+2}{2(2K+1)}\theta^2,\qquad
{\rm Im}\,T\approx-\frac{\xi}{1-\xi}\frac nN\theta^{2K+3},
\label{lead}
\end{equation}
valid when $\theta\ll1$ and $\xi|S_2|\theta^2/2\ll1-\xi$. Iterating the driven recurrence at $\xi=0.4$, $\theta=0.05$, $K=2$ gives ${\rm Im}\,T=-1.0419\times10^{-10}$ against $-1.0417\times10^{-10}$, while ${\rm Re}\,T-1=6.68\times10^{-4}$.

As $\xi\to1$ the denominator nearly vanishes at $\theta^2\approx2(1-\xi)/|S_2|$, and only the small $\sigma$ keeps the root off the circle. The scheme then has a spurious, weakly damped oscillation. At $\lambda=0.99$ the distance $1-|z|_{\max}$ is $3.3\times10^{-3}$ for $K=0$, matching $1-\sqrt\xi$, and $4.1\times10^{-11}$ for $K=4$. Nuclear motion near that frequency is resonant and \eqref{lead} does not apply. For complex $\xi$ a root lies on the circle when $\xi=1/P\approx1-\tfrac12|S_2|\theta^2+i\sigma$; this curve and its mirror image enclose only a cusp around the real axis near $\xi=1$. ``Always stable'' is thus false for complex eigenvalues: $\lambda=0.9e^{0.2i}$, for which plain iteration converges, gives a largest root of modulus $1.258$ at $K=1$.

The three-point polynomial predictor $(3,-3,1)$ is a control. It has $S_1=S_2=0$ but $S_3=3-24+27=6$, and $P=1-(1-e^{-i\theta})^3$. Since $1-e^{-i\theta}=2\sin\frac\theta2\,e^{i(\pi-\theta)/2}$, the cube is $-1$ at $\theta=\pi/3$, so $P=2$ and roots reach the circle at $\xi=1/2$, where the program finds the onset of instability. The cube is real only at $\theta=0,\ \pi/3,\ \pi$, where $P=1,\ 2,\ -7$, so no root can return through the circle for $1/2<\xi<1$. No mixing makes it stable for all $\lambda\in(-1,1)$, because $\xi\to1$ as $\lambda\to1$; a spectrum bounded well away from $1$ can still allow a stable choice.

Two derivations have given the coefficients $B_j$ and the largest mixing $\omega$, and the second has proved stability for all real $\lambda\in(-1,1)$ at a frozen Jacobian, though not for complex $\lambda$. It remains to turn the phase lag into an energy drift, to compare what the two routes assume, and to test the results on NaCl.
